# Two-Term Boltzmann Solution on a Phonon-Commensurate Energy Grid: verification in Python

```python
"""
Result under test: the two-term Boltzmann equation in a uniform field is a
flux law in energy, d(J_field + J_ac)/dE = R(E) - R(E-w), and on a grid with
w = M*h it conserves particles and balances power to round-off.
Symbols: E energy (eV), w optical-phonon energy (eV), h cell width (eV),
F field (V/m), f0 isotropic part, f1 coefficient of cos(theta),
J upward particle flux in energy, R net phonon emission on the link E+w -> E,
gamma = E(1+alpha E) = hbar^2 k^2/2m, dos = sqrt(gamma) dgamma/dE.
A common constant factor of the density of states is dropped where it cancels.
"""
import numpy as np
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.constants import e, hbar, k as kB, m_e, pi

# Rough typical values for electrons in silicon
MASS = 0.32 * m_e          # density-of-states mass of one valley
ALPHA = 0.5                # nonparabolicity, 1/eV
W = 0.060                  # equivalent optical-phonon energy, eV
D_OPT = 12e8               # optical coupling, all final valleys, eV/cm
XI = 9.0                   # acoustic deformation potential, eV
RHO = 2330.0               # mass density, kg/m^3
SOUND = 9.0e3              # sound speed, m/s
GAP = 1.12                 # band gap, eV
KV = 1e5                   # 1 kV/cm in V/m


def gamma(E):
    return E * (1 + ALPHA * E)


def dos(E):
    E = np.maximum(E, 0.0)
    return np.sqrt(gamma(E)) * (1 + 2 * ALPHA * E)


def speed2(E):
    return 2 * e * gamma(E) / MASS / (1 + 2 * ALPHA * E)**2


def couplings(T=300.0, w=W, optical=1.0, acoustic=1.0):
    """kT (eV), phonon number, optical and acoustic rates per unit dos."""
    kT = kB * T / e
    number = 1 / np.expm1(w / kT)
    states = (2 * MASS)**1.5 * np.sqrt(e)
    a_op = (D_OPT * 100 * e)**2 * states / (4 * pi * hbar**3 * RHO * w * e / hbar)
    a_ac = (XI * e)**2 * kB * T * states / (2 * pi * hbar**4 * RHO * SOUND**2)
    return kT, number, optical * a_op, acoustic * a_ac


def total_rate(E, **model):
    kT, N, a_op, a_ac = couplings(**model)
    w = model.get("w", W)
    return a_op * (N * dos(E + w) + (N + 1) * dos(E - w)) + a_ac * dos(E)


def solve(F, M=30, rungs=40, exchange=1.0, mass_ratio=1.0, **model):
    """Steady state on M cells per phonon energy, 'rungs' phonon energies high.
    exchange scales the acoustic energy exchange (0 = elastic);
    mass_ratio = density-of-states mass / conductivity mass."""
    kT, N, a_op, a_ac = couplings(**model)
    w = model.get("w", W)
    h, cells = w / M, M * rungs
    edges = h * np.arange(cells + 1)
    E = edges[:-1] + h / 2
    S = np.diff(2 / 3 * gamma(edges)**1.5)          # exact states per cell
    face = edges[1:-1]
    rate = total_rate(face, **model)
    D = F**2 * dos(face) * speed2(face) * mass_ratio / (3 * rate)
    G = exchange * dos(face) * (2 * MASS * SOUND**2 / e * gamma(face)) * a_ac * dos(face)
    up, down = np.exp(-h / (2 * kT)), np.exp(h / (2 * kT))
    Q = np.zeros((cells, cells))                    # Q[i,j]: rate from i to j
    i = np.arange(cells - 1)
    Q[i, i + 1] += (D + G * up) / (h * S[:-1])
    Q[i + 1, i] += (D + G * down) / (h * S[1:])
    j = np.arange(cells - M)
    Q[j, j + M] += a_op * N * S[M:] / h
    Q[j + M, j] += a_op * (N + 1) * S[:-M] / h
    for n in range(cells - 1, 0, -1):               # subtraction-free elimination
        lo = max(0, n - M)
        Q[lo:n, n] /= Q[n, lo:n].sum()
        Q[lo:n, lo:n] += np.outer(Q[lo:n, n], Q[n, lo:n])
    p = np.zeros(cells)
    p[0] = 1.0
    for n in range(1, cells):
        lo = max(0, n - M)
        p[n] = p[lo:n] @ Q[lo:n, n]
    p /= p.sum()
    f = p / S
    J_field = -D * np.diff(f) / h
    J_ac = -G * (f[1:] * down - f[:-1] * up) / h
    R = a_op * S[:-M] * S[M:] / h * ((N + 1) * f[M:] - N * f[:-M])   # per cell
    total = np.concatenate([[0.0], np.cumsum(np.concatenate([R, np.zeros(M)]))])
    top = np.arange(1, cells)
    crossing = total[top] - total[np.maximum(0, top - M)]
    flux = J_field + J_ac
    out = dict(E=E, p=p, f=f, h=h, v=J_field.sum() * h / F, energy=p @ E)
    out["particle_error"] = np.max(abs(flux - crossing)) / np.max(abs(crossing))
    out["p_in"] = J_field.sum() * h
    out["p_op"] = w * R.sum()
    out["p_ac"] = -J_ac.sum() * h
    out["power_error"] = abs(out["p_in"] - out["p_op"] - out["p_ac"]) / out["p_in"]
    f_face = (f[1:] + f[:-1]) / 2
    out["ratio"] = -F * np.sqrt(speed2(face)) / rate * np.diff(f) / h / f_face
    return out


def monte_carlo(F, steps, burn, cap, seed, particles=8000, **model):
    """Full Boltzmann equation, elastic acoustic scattering, constant total
    rate with null collisions; averages are taken just before collisions."""
    rng = np.random.default_rng(seed)
    kT, N, a_op, a_ac = couplings(**model)
    big = float(total_rate(cap, **model))
    c = 2 * rng.random(particles) - 1
    kz, kp2 = np.sqrt(gamma(0.1)) * c, gamma(0.1) * (1 - c**2)
    push = F * np.sqrt(e / (2 * MASS)) / big
    v_sum, e_sum, p2, over = np.zeros(particles), np.zeros(particles), 0.0, 0
    for step in range(steps):
        kz = kz + push * rng.exponential(size=particles)
        g = kz**2 + kp2
        root = np.sqrt(1 + 4 * ALPHA * g)
        E = (root - 1) / (2 * ALPHA)
        if step >= burn:
            v_sum += np.sqrt(2 * e / MASS) * kz / root
            e_sum += E
            p2 += np.mean(1.5 * kz**2 / g - 0.5)
            over += np.count_nonzero(E > cap)
        u = rng.random(particles) * big
        r1 = a_op * N * dos(E + W)
        r2 = r1 + a_op * (N + 1) * dos(E - W)
        hit = u < r2 + a_ac * dos(E)
        E_new = np.where(u < r1, E + W, np.where(u < r2, E - W, E))
        g_new = gamma(E_new)
        c = 2 * rng.random(particles) - 1
        kz = np.where(hit, np.sqrt(g_new) * c, kz)
        kp2 = np.where(hit, g_new * (1 - c**2), kp2)
    n = steps - burn
    v, en = v_sum / n, e_sum / n
    err = np.sqrt(particles)
    return (v.mean(), v.std() / err, en.mean(), en.std() / err, p2 / n,
            over / (n * particles))


# --- Legendre projections of the field term, by angular quadrature
mu, weight = np.polynomial.legendre.leggauss(24)
k0, dk = 0.8, 1e-4


def trial(kz, kt):
    kk = np.sqrt(kz**2 + kt**2)
    return np.exp(-kk**2) + kk * np.exp(-kk**2 / 2) * kz / kk


kt = k0 * np.sqrt(1 - mu**2)
slope = (trial(k0 * mu + dk, kt) - trial(k0 * mu - dk, kt)) / (2 * dk)
f1_k, f1_slope = k0 * np.exp(-k0**2 / 2), (1 - k0**2) * np.exp(-k0**2 / 2)
assert abs(weight @ slope / 2 - (f1_slope + 2 * f1_k / k0) / 3) < 1e-6
assert abs(1.5 * weight @ (mu * slope) + 2 * k0 * np.exp(-k0**2)) < 1e-6


# --- Acoustic energy exchange: direct phonon integrals, parabolic band
def acoustic_moments(sound, E=0.1, kT=kB * 300 / e):
    v = np.sqrt(2 * E * e / MASS)
    ek = sound * MASS * v / e                        # hbar*s*k in eV
    norm = 1 / (4 * kT * ek**2)                      # unit equipartition rate
    moments = []
    for power in (1, 2):
        absorb = quad(lambda x: x**(2 + power) / np.expm1(x / kT),
                      0, 2 * ek * (1 + sound / v), epsabs=0)[0]
        emit = quad(lambda x: x**(2 + power) / -np.expm1(-x / kT),
                    0, 2 * ek * (1 - sound / v), epsabs=0)[0]
        moments.append(norm * (absorb + (-1)**power * emit))
    return moments[0] / (ek**2 * (2 / E - 1 / kT)), moments[1] / (2 * ek**2)


slow, real = acoustic_moments(SOUND / 10), acoustic_moments(SOUND)
assert max(abs(slow[0] - 1), abs(slow[1] - 1)) < 0.01

# --- Acoustic phonons alone: closed form of the distribution
alone = solve(1 * KV, optical=0.0)
kT, N_ph, A_OP, A_AC = couplings()
x = np.linspace(0, 2.4, 240001)
heat = np.zeros_like(x)
heat[1:] = (KV * e / (MASS * SOUND * A_AC * dos(x[1:]) * (1 + 2 * ALPHA * x[1:])))**2 / 3
inverse = np.zeros_like(x)
inverse[1:] = 1 / (kT * (1 + heat[1:]))
closed = np.exp(-cumulative_trapezoid(inverse, x, initial=0)) * dos(x)
closed_energy = trapezoid(x * closed, x) / trapezoid(closed, x)
assert abs(alone["energy"] / closed_energy - 1) < 0.005

# --- Low-field limit, with and without acoustic energy exchange
low = solve(0.01 * KV)
low_el, low_el2 = solve(0.01 * KV, exchange=0.0), solve(0.005 * KV, exchange=0.0)


def mobility_part(E):
    return dos(E) * speed2(E) / total_rate(E) * np.exp(-E / kT) / (3 * kT)


top_E = 1.2
mob_ref = (quad(mobility_part, 0, W)[0] + quad(mobility_part, W, top_E, limit=200)[0]) \
    / quad(lambda E: dos(E) * np.exp(-E / kT), 0, top_E, limit=200)[0]
mob = low["v"] / (0.01 * KV)
assert abs(mob / mob_ref - 1) < 0.01


def ladder(sol):
    return sol["f"] * np.exp(sol["E"] / kT)


def spread(sol):
    q = ladder(sol)[:30]
    return q.max() / q.min() - 1


q_el = ladder(low_el)
assert spread(low) < 0.03 < spread(low_el)
assert abs(spread(low_el) - spread(low_el2)) < 0.01
assert np.max(abs(q_el[30:60] / q_el[:30] - 1)) < 0.01


# --- Pointwise collision sum on fitting and non-fitting grids
def false_source(cells_per_phonon, temp=0.15):
    h = W / cells_per_phonon
    E = h * (np.arange(int(6.0 / h)) + 0.5)
    f = lambda y: np.exp(-y / temp)
    gain = A_OP * dos(E) * ((N_ph + 1) * dos(E + W) * f(E + W) + N_ph * dos(E - W) * f(E - W))
    loss = A_OP * dos(E) * f(E) * (N_ph * dos(E + W) + (N_ph + 1) * dos(E - W))
    return (gain - loss).sum() / loss.sum(), (gain - loss).sum() / (dos(E) * f(E)).sum()


fit, misfit = false_source(10), false_source(10.7)
assert abs(fit[0]) < 1e-11 and abs(misfit[0]) > 1e-5

# --- Worked example: balances, convergence, pointwise optical power
F = 50 * KV
main = solve(F)
coarse, fine = solve(F, M=15), solve(F, M=60)
for sol in (main, coarse, fine):
    assert sol["particle_error"] < 1e-9 and sol["power_error"] < 1e-9
    assert np.all(sol["p"] > 0)
assert abs(coarse["v"] / fine["v"] - 1) < 0.01
assert abs(main["v"] / fine["v"] - 1) < 0.003
point_power = W * A_OP * main["p"] @ ((N_ph + 1) * dos(main["E"] - W) - N_ph * dos(main["E"] + W))
assert abs(point_power / main["p_op"] - 1) < 0.01
sweep = {Fk: solve(Fk * KV) for Fk in (1, 3, 10, 30, 100)}
taller = solve(100 * KV, rungs=50)
assert abs(taller["energy"] / sweep[100]["energy"] - 1) < 1e-3

# --- Full Boltzmann equation by Monte Carlo
weak = dict(optical=0.1, acoustic=3.0)
iso = solve(15 * KV, exchange=0.0, **weak)
iso_mc = monte_carlo(15 * KV, 4000, 1200, 1.2, 1, **weak)
elastic = solve(F, exchange=0.0)
mc = monte_carlo(F, 4000, 1000, 1.2, 2)
assert iso_mc[5] < 1e-4 and mc[5] < 1e-4
assert abs(iso["v"] / iso_mc[0] - 1) < 0.04 and abs(iso["energy"] / iso_mc[2] - 1) < 0.04
assert abs(elastic["v"] / mc[0] - 1) < 0.15 and abs(elastic["energy"] / mc[2] - 1) < 0.15

# --- Sizes of neglected effects
m_l, m_t = 0.92, 0.19
m_ratio = (m_l * m_t**2)**(1 / 3) * (1 / m_l + 2 / m_t) / 3
aniso = solve(F, mass_ratio=m_ratio)
soft, warm = solve(F, w=0.050), solve(F, T=400.0)
density = 1e23                                       # electrons per m^3
g_const = (2 * MASS * e)**1.5 / (2 * pi**2 * hbar**3)
occupancy = density / (6 * g_const) * main["f"].max()
heating = density * main["p_in"] * e / 1.66e6        # heat capacity 1.66 J/cm^3K
broadening = hbar / e * total_rate(main["energy"])
tunnel = quad(lambda u: 2 * np.sqrt(2 * m_t * m_e * u * e) / (hbar * F), 0, GAP)[0]
above_gap = main["p"][main["E"] > GAP].sum()
above_half = main["p"][main["E"] > 0.5].sum()
negative = main["p"][1:][main["ratio"] > 1].sum()

print(f"mass {MASS/m_e:.2f} m0, alpha {ALPHA} /eV, phonon energy {W*1e3:.0f} meV")
print(f"optical coupling {D_OPT:.1e} eV/cm, acoustic potential {XI} eV")
print(f"density {RHO/1e3:.2f} g/cm3, sound speed {SOUND*100:.1e} cm/s")
print(f"kT at 300 K {kT*1e3:.2f} meV, phonon number {N_ph:.4f}")
print(f"optical, acoustic rate per unit dos {A_OP:.3e}, {A_AC:.3e} 1/(s eV^0.5)")
print(f"grid: M 30, h {main['h']*1e3:.1f} meV, {len(main['E'])} cells, top {40*W:.1f} eV")
print(f"50 kV/cm: drift velocity {main['v']*100:.4e} cm/s")
print(f"50 kV/cm: mean energy {main['energy']*1e3:.2f} meV")
print(f"power from field {main['p_in']*1e-12:.5f} eV/ps per electron")
print(f"power to optical phonons {main['p_op']*1e-12:.5f} eV/ps")
print(f"power to acoustic phonons {main['p_ac']*1e-12:.5f} eV/ps")
print(f"relative particle, power error {main['particle_error']:.1e}, {main['power_error']:.1e}")
print(f"optical power from pointwise rates {point_power*1e-12:.5f} eV/ps")
print(f"velocity M=15, 30, 60: {coarse['v']*100:.4e}, {main['v']*100:.4e}, {fine['v']*100:.4e} cm/s")
print(f"power error at M=15: {coarse['power_error']:.1e}")
for Fk, sol in sweep.items():
    print(f"{Fk} kV/cm: velocity {sol['v']*100:.3e} cm/s, energy {sol['energy']*1e3:.1f} meV")
print(f"100 kV/cm: energy with top at 3.0 eV {taller['energy']*1e3:.3f} meV,"
      f" at 2.4 eV {sweep[100]['energy']*1e3:.3f} meV")
print(f"low-field mobility: solver {mob*1e4:.1f}, quadrature {mob_ref*1e4:.1f} cm2/Vs")
print(f"10 V/cm: spread of f0*exp(E/kT), with exchange {spread(low)*100:.2f} %")
print(f"  elastic, 10 and 5 V/cm: {spread(low_el)*100:.2f}, {spread(low_el2)*100:.2f} %")
print(f"  elastic mobility {low_el['v']/(0.01*KV)*1e4:.1f} cm2/Vs")
print(f"acoustic only, 1 kV/cm: energy {alone['energy']*1e3:.3f}, closed form {closed_energy*1e3:.3f} meV")
print(f"acoustic moments direct/formula at 0.1 eV: {real[0]:.4f}, {real[1]:.4f}")
print(f"  same at one tenth of the sound speed: {slow[0]:.5f}, {slow[1]:.5f}")
print(f"false source per collision: M=10 {fit[0]:.1e}, M=10.7 {misfit[0]:.2e}")
print(f"false growth rate for M=10.7: {misfit[1]*1e-9:.2f} 1/ns")
print("near-isotropic test: 15 kV/cm, optical rate x0.1, acoustic rate x3")
print(f"  velocity two-term {iso['v']*100:.4e}, MC {iso_mc[0]*100:.4e} +- {iso_mc[1]*100:.1e} cm/s")
print(f"  energy two-term {iso['energy']*1e3:.2f}, MC {iso_mc[2]*1e3:.2f} +- {iso_mc[3]*1e3:.2f} meV")
print("example at 50 kV/cm, acoustic scattering elastic in both")
print(f"  velocity two-term {elastic['v']*100:.4e}, MC {mc[0]*100:.4e} +- {mc[1]*100:.1e} cm/s")
print(f"  energy two-term {elastic['energy']*1e3:.2f}, MC {mc[2]*1e3:.2f} +- {mc[3]*1e3:.2f} meV")
print(f"  two-term/MC - 1: velocity {(elastic['v']/mc[0]-1)*100:.2f} %, energy {(elastic['energy']/mc[2]-1)*100:.2f} %")
print(f"  mean P2(cos theta) in MC: {mc[4]:.4f}; near-isotropic test {iso_mc[4]:.4f}")
print(f"electrons where f1 > f0: {negative*100:.2f} %")
print(f"anisotropic mass (ratio {m_ratio:.3f}): velocity {aniso['v']*100:.3e} cm/s, energy {aniso['energy']*1e3:.1f} meV")
print(f"phonon energy 50 meV: velocity {soft['v']*100:.3e} cm/s, energy {soft['energy']*1e3:.1f} meV")
print(f"lattice at 400 K: velocity {warm['v']*100:.3e} cm/s, energy {warm['energy']*1e3:.1f} meV")
print(f"electron density {density*1e-6:.0e} cm-3: largest occupancy {occupancy:.2e}")
print(f"  lattice heating without cooling {heating*1e-9:.2f} K/ns")
print(f"collision broadening hbar/tau at mean energy {broadening*1e3:.1f} meV")
print(f"two-term fraction of electrons above 0.5 eV {above_half:.2e}, above the {GAP} eV gap {above_gap:.2e}")
print(f"band-to-band tunnelling exponent, one-band linear barrier {tunnel:.0f}")
print("all good")
```

Running it gives:

```
mass 0.32 m0, alpha 0.5 /eV, phonon energy 60 meV
optical coupling 1.2e+09 eV/cm, acoustic potential 9.0 eV
density 2.33 g/cm3, sound speed 9.0e+05 cm/s
kT at 300 K 25.85 meV, phonon number 0.1089
optical, acoustic rate per unit dos 2.104e+13, 1.046e+13 1/(s eV^0.5)
grid: M 30, h 2.0 meV, 1200 cells, top 2.4 eV
50 kV/cm: drift velocity 1.0062e+07 cm/s
50 kV/cm: mean energy 198.53 meV
power from field 0.50309 eV/ps per electron
power to optical phonons 0.48850 eV/ps
power to acoustic phonons 0.01459 eV/ps
relative particle, power error 1.0e-13, 6.5e-15
optical power from pointwise rates 0.48852 eV/ps
velocity M=15, 30, 60: 1.0062e+07, 1.0062e+07, 1.0062e+07 cm/s
power error at M=15: 4.7e-16
1 kV/cm: velocity 1.286e+06 cm/s, energy 41.3 meV
3 kV/cm: velocity 3.351e+06 cm/s, energy 45.7 meV
10 kV/cm: velocity 7.091e+06 cm/s, energy 64.5 meV
30 kV/cm: velocity 9.686e+06 cm/s, energy 128.8 meV
100 kV/cm: velocity 9.814e+06 cm/s, energy 358.8 meV
100 kV/cm: energy with top at 3.0 eV 358.848 meV, at 2.4 eV 358.848 meV
low-field mobility: solver 1340.2, quadrature 1338.9 cm2/Vs
10 V/cm: spread of f0*exp(E/kT), with exchange 0.00 %
  elastic, 10 and 5 V/cm: 19.35, 19.35 %
  elastic mobility 1319.7 cm2/Vs
acoustic only, 1 kV/cm: energy 74.063, closed form 74.066 meV
acoustic moments direct/formula at 0.1 eV: 0.9932, 0.9915
  same at one tenth of the sound speed: 0.99993, 0.99991
false source per collision: M=10 5.0e-15, M=10.7 2.04e-04
false growth rate for M=10.7: 3.02 1/ns
near-isotropic test: 15 kV/cm, optical rate x0.1, acoustic rate x3
  velocity two-term 3.0219e+06, MC 3.0184e+06 +- 9.4e+03 cm/s
  energy two-term 186.50, MC 186.06 +- 0.48 meV
example at 50 kV/cm, acoustic scattering elastic in both
  velocity two-term 9.9348e+06, MC 9.6296e+06 +- 8.1e+03 cm/s
  energy two-term 201.53, MC 196.89 +- 0.17 meV
  two-term/MC - 1: velocity 3.17 %, energy 2.36 %
  mean P2(cos theta) in MC: 0.0769; near-isotropic test 0.0089
electrons where f1 > f0: 0.50 %
anisotropic mass (ratio 1.244): velocity 1.123e+07 cm/s, energy 218.4 meV
phonon energy 50 meV: velocity 9.104e+06 cm/s, energy 176.4 meV
lattice at 400 K: velocity 8.660e+06 cm/s, energy 187.5 meV
electron density 1e+17 cm-3: largest occupancy 1.54e-04
  lattice heating without cooling 4.86 K/ns
collision broadening hbar/tau at mean energy 11.6 meV
two-term fraction of electrons above 0.5 eV 1.96e-02, above the 1.12 eV gap 3.53e-08
band-to-band tunnelling exponent, one-band linear barrier 706
all good
```
